# Curvature and layer stresses of a thick dielectric multilayer

## The physical situation

A silicon wafer carries a stack of dielectric films: oxides, a barrier, a porous low-k layer, a nitride and a polymer. The films were deposited hot, most of them with some growth stress. At room temperature the layers would not all have the same lateral size if they were free, but they are bonded and must share one shape. The stack bends, and every layer keeps a stress.

While the films are very thin compared with the wafer, each may be treated as a force applied at the wafer's surface. When the wafer is ground down to a die of 100 µm under 10 µm of films, the films also stiffen the plate, and their distances from its centre differ. We need the curvature and the layer stresses without assuming that any layer is thin.

## From elasticity to two unknowns

Number the layers \(i=1,\dots,n\) from the bottom, with thickness \(h_i\), Young modulus \(E_i\) and Poisson ratio \(\nu_i\). Let \(H=\sum_i h_i\), and let \(\zeta\) be the height above the midplane of the whole stack. The strain \(e_i\) is the in-plane strain that layer \(i\) would have if it were cut free, measured from one flat reference common to all layers. Tension is positive.

Assume perfect bonding, linear elasticity, in-plane isotropy and small deflection. Away from the edge of a disc, try the displacements

\[
u_r=r(\varepsilon_0+\kappa\zeta),\qquad u_z=-\tfrac12\kappa r^2+w(\zeta).
\]

The radial strain \(\partial u_r/\partial r\) and the hoop strain \(u_r/r\) are both

\[
\varepsilon(\zeta)=\varepsilon_0+\kappa\zeta ,
\]

and the shear strain is \(\partial u_r/\partial\zeta+\partial u_z/\partial r=\kappa r-\kappa r=0\). Positive \(\kappa\) stretches the top more than the bottom, so the film side is convex.

The top and bottom faces are free. Without shear stress, vertical equilibrium makes \(\sigma_{zz}\) independent of height, so it vanishes throughout. The two in-plane stresses are equal, and Hooke's law reads

\[
\varepsilon-e_i=\frac{\sigma_i-\nu_i\sigma_i}{E_i}
\quad\Rightarrow\quad
\sigma_i(\zeta)=M_i(\varepsilon_0+\kappa\zeta-e_i),\qquad M_i=\frac{E_i}{1-\nu_i}.
\]

Here \(M_i\) is the biaxial modulus. A (001) silicon wafer is not isotropic in its plane, but its cubic symmetry gives the same biaxial modulus in every in-plane direction, so this stress law still holds for it. The function \(w\) adjusts the thickness strain and does not enter the balance. Radial equilibrium holds because the in-plane stresses are equal and do not depend on \(r\).

This field cannot make the stress vanish at every height of the free edge. It can satisfy the two resultant conditions

\[
\int\sigma\,d\zeta=0,\qquad \int\sigma\,\zeta\,d\zeta=0 .
\]

What remains at the edge has no net force or moment, and by Saint-Venant's principle it disturbs a region near the edge. How far the radial stress of the low-k layer is disturbed is computed below.

## The two-by-two system

Let \(s_i\) be the height of the centre of layer \(i\) above the midplane. The integrals over one layer are

\[
\int_i d\zeta=h_i,\qquad \int_i\zeta\,d\zeta=h_is_i,
\]
\[
\int_i\zeta^2d\zeta=\tfrac13\left[(s_i+\tfrac{h_i}{2})^3-(s_i-\tfrac{h_i}{2})^3\right]=h_is_i^2+\tfrac{h_i^3}{12}.
\]

Inserting the stress into the two conditions gives

\[
\begin{pmatrix}A&B\\B&D\end{pmatrix}
\begin{pmatrix}\varepsilon_0\\\kappa\end{pmatrix}
=\begin{pmatrix}P\\Q\end{pmatrix},
\]
\[
A=\sum_i M_ih_i,\quad B=\sum_i M_ih_is_i,\quad D=\sum_i M_i\left(h_is_i^2+\tfrac{h_i^3}{12}\right),
\]
\[
P=\sum_i M_ih_ie_i,\qquad Q=\sum_i M_ih_is_ie_i .
\]

No physical constant appears, so the equations are the same in atomic units.

The solution is unique. Write \(A=\int M\,d\zeta\), \(B=\int M\zeta\,d\zeta\) and \(D=\int M\zeta^2d\zeta\), and average the product \(AD\) over the two ways of naming its integration variables:

\[
AD-B^2=\iint MM'\left[\tfrac12(\zeta^2+\zeta'^2)-\zeta\zeta'\right]d\zeta\,d\zeta'
=\tfrac12\iint MM'(\zeta-\zeta')^2d\zeta\,d\zeta'>0 .
\]

The first row gives \(\varepsilon_0=(P-B\kappa)/A\). Putting this into the second row gives

\[
\frac{BP}{A}+\left(D-\frac{B^2}{A}\right)\kappa=Q .
\]

With \(\zeta_n=B/A\), the modulus-weighted centre of the stack, and \(C=D-B^2/A\), its bending stiffness about that centre,

\[
\kappa=\sum_i\kappa_i,\qquad \kappa_i=\frac{M_ih_i(s_i-\zeta_n)e_i}{C}.
\]

Each layer's share \(\kappa_i\) is its force \(M_ih_ie_i\) times its lever arm, divided by the stiffness of the whole stack.

**Algorithm.**

1. Form \(s_i\), \(M_i\) and \(e_i\).
2. Sum \(A,B,D,P,Q\), with lengths in units of \(H\).
3. Solve for \(\varepsilon_0\) and \(\kappa H\).
4. Evaluate \(\sigma_i\) at both faces of each layer.
5. Integrate the pointwise stress by quadrature and confirm that both resultants vanish.

## The same answer as a least-squares line

With two equal in-plane stresses, the elastic energy density is \(\tfrac12\cdot2\sigma(\varepsilon-e)=M(\varepsilon-e)^2\). The energy per area is therefore

\[
U=\int M(\varepsilon_0+\kappa\zeta-e)^2d\zeta,\qquad
\frac{\partial U}{\partial\varepsilon_0}=2\int\sigma\,d\zeta,\qquad
\frac{\partial U}{\partial\kappa}=2\int\sigma\zeta\,d\zeta .
\]

Minimum energy and the two balances are the same conditions. The stack chooses the straight line that best fits \(e(\zeta)\) with weight \(M\), and the stresses are the weighted misfits. If \(e(\zeta)\) is already a straight line, every stress vanishes.

## Two layers, thin and thick

Take a substrate (1) with \(e_1=0\) and a film (2) with \(e_2=\Delta\). Their centres are \(d=(h_1+h_2)/2\) apart. With \(S=M_1h_1+M_2h_2\), the film's arm is \(s_2-\zeta_n=M_1h_1d/S\), and

\[
C=\frac{M_1h_1^3+M_2h_2^3}{12}+\frac{M_1h_1M_2h_2}{S}d^2 .
\]

Set \(t=h_2/h_1\) and \(m=M_2/M_1\). Multiplying numerator and denominator of \(\kappa\) by \(12S/(M_1^2h_1^4)\) gives

\[
\kappa=\frac{6mt(1+t)\Delta/h_1}{(1+mt)(1+mt^3)+3mt(1+t)^2}
=\frac{6mt(1+t)\Delta/h_1}{1+4mt+6mt^2+4mt^3+m^2t^4}.
\]

For a thin film, \(t\to0\),

\[
\kappa=\frac{6M_2h_2\Delta}{M_1h_1^2}\left[1+(1-4m)t+O(t^2)\right].
\]

The prefactor is Stoney's formula with the mismatch stress \(-M_2\Delta\). To first order the film's arm is \(\tfrac12h_1[1+(1-m)t]\), because the film also draws the weighted centre towards itself, and the stiffness is \(C=\tfrac1{12}M_1h_1^3(1+3mt)\). Their ratio gives the bracket.

For a thick film, \(t\to\infty\), the ratio tends to \(6\Delta/(mt^2h_1)=6M_1h_1\Delta/(M_2h_2^2)\). The film has become the substrate.

## Mismatch strains from processing

Let \(T_0=300\) K be the reference temperature and \(\alpha_s\) the expansion coefficient of silicon. A film grows at \(T_i\) with stress \(g_i\) on a thick wafer, whose strain is then nearly \(\alpha_s(T_i-T_0)\). Hooke's law at that moment gives \(e_i(T_i)=\alpha_s(T_i-T_0)-g_i/M_i\). A later change of temperature adds the film's own expansion:

\[
e_i(T)=\alpha_s(T_i-T_0)+\alpha_i(T-T_i)-\frac{g_i}{M_i}.
\]

For silicon, \(e_s=\alpha_s(T-T_0)\). Grinding the wafer does not change these strains. It changes \(h_s\), and the balance must be solved again. Grinding can also leave a damaged, compressed layer on the back of the die, which bends it the other way. Here that layer is assumed to have been polished away.

## A thinned die

The example is a blanket stack on silicon thinned from 775 to 100 µm, with rough typical parameters. The numerical output lists them all. For the first oxide, \(M=70/(1-0.17)=84.3\) GPa, \(T_i=673\) K and \(g=-100\) MPa, so

\[
e=(3.2-0.6)\times10^{-6}\times373+\frac{0.100}{84.34}=2.16\times10^{-3}.
\]

Treated in the same way, the layers give the following, from bottom to top:

| layer | \(h\) (µm) | \(10^6e\) | \(\sigma\) (MPa) | \(\kappa_i\) (1/m) |
|---|---|---|---|---|
| silicon | 100 | 0 | −8 to 17 | 0 |
| oxide 1 | 2 | 2156 | −174 | 1.086 |
| SiCN | 0.1 | 1315 | −195 | 0.064 |
| low-k SiCOH | 1 | −5655 | 61 | −0.186 |
| oxide 2 | 1 | 2156 | −173 | 0.572 |
| SiN | 1 | 864 | −183 | 0.665 |
| polyimide | 5 | −10271 | 48 | −0.803 |

With heights in units of \(H=110.1\) µm, \(A=168.92\), \(B=-5.360\) and \(D=12.568\) GPa. Hence \(\zeta_n=(-5.360/168.92)\times110.1=-3.49\) µm, and \(C=(12.568-0.170)H^3=1.655\times10^7\) GPa µm³. The first oxide's centre is 101 µm above the base, so its arm is \(101-55.05+3.49=49.44\) µm and its share is

\[
\frac{84.34\times2\times49.44\times2.156\times10^{-3}}{1.655\times10^7}=1.09\times10^{-6}\ \text{µm}^{-1}=1.09\ \text{m}^{-1}.
\]

The shares add up to \(\kappa=1.40\) m⁻¹, or \(1.40\times10^{-10}\) Å⁻¹. The film side is convex. Over a radius of 5 mm the bow \(\kappa R^2/2\) is 17.5 µm.

The midplane strain is \(30.5\times10^{-6}\). At the centre of the low-k layer, 47.55 µm above the midplane, the total strain is \((30.5+1.398\times47.55)\times10^{-6}=97\times10^{-6}\). The stress there is \(10.67\ \text{GPa}\times(97+5655)\times10^{-6}=61\) MPa, or \(3.8\times10^{-4}\) eV/Å³. The layer's own mismatch supplies nearly all of it. This is why the stress is almost the same on the unthinned wafer, 60 MPa, although the curvature there is only 0.026 m⁻¹.

For fracture, the energy stored in this layer per area is \(h\sigma^2/M\approx0.35\) J/m². The driving force of a particular crack also needs a geometry factor, which the balance does not give.

Stoney's formula, with the mismatch forces of all films summed, gives 1.58 m⁻¹, which is 13 % above the full solution. The two causes can be separated. Stoney's stiffness \(M_sh_s^3/12=1.505\times10^7\) GPa µm³ is too small by a factor 1.10. Its moment, which puts all forces at the silicon surface, is \(1.583\times10^{-6}\times1.505\times10^7=23.8\) GPa µm², against \(\kappa C=23.1\), a factor 1.03. The product is 1.13.

## Error analysis

**Rounding.** In units of \(H\), the matrix has eigenvalues of about 169 and 12.4 GPa, a condition number near 14. The reference plane matters too. If it lies a distance \(\ell\) from the modulus-weighted centre, \(D\) becomes \(C+A\ell^2\) while \(AD-B^2\) remains \(AC\). The fraction that survives the subtraction is \(C/(C+A\ell^2)\), which becomes small for a distant plane. The midplane avoids this loss here.

**The balance check.** Each resultant was computed by six-point Gauss quadrature in every layer and divided by the integral of its absolute integrand. Both ratios are below \(10^{-11}\). If \(\varepsilon_0\) is kept and Stoney's curvature is inserted, the moment ratio is 0.043, so the check detects a wrong solution.

It does not detect wrong input. With \(E_i\) in place of \(M_i\) and the same \(e_i\), both ratios are again below \(10^{-11}\), yet the curvature is 1.74 m⁻¹, 24 % too high. A common factor in all moduli would cancel from \(\kappa\). The error arises because the Poisson ratios differ.

**The plate assumption.** An axisymmetric finite-element disc with free edges assumes neither a linear strain profile nor a biaxial modulus. For the same layers it gives 1.3990 m⁻¹ at radius 2.5 mm and 1.3987 m⁻¹ at 5 mm. If the leading edge correction falls as \(1/R\), the combination \(2\kappa(R)-\kappa(R/2)\) removes it. The result is 1.3984 m⁻¹, equal to the plate value to the digits shown. In the 5 mm disc, the radial stress in the low-k layer differs by more than 5 % from its interior value only within the last 10 µm before the edge. The stiffer oxide and nitride films are disturbed farther in, over a few tens of micrometres. Delamination at the edge depends on the shear and peel stresses there, which the plate solution sets to zero.

**Input errors.** At fixed moduli and thicknesses, \(\delta\kappa=\sum_i\kappa_i\,\delta e_i/e_i\). If every \(e_i\) may be wrong by a fraction \(\eta\), the relative error of \(\kappa\) can reach

\[
\eta\,\frac{\sum_i|\kappa_i|}{|\kappa|}=\eta\,\frac{3.38}{1.40}=2.4\,\eta .
\]

The amplification comes from the opposition between the compressed films and the stretched polymer and low-k layers.

**Finite deflection.** A disc bent to a sphere must also stretch. Model it as a uniform plate of thickness \(H\) with silicon's constants. Let \(N_r,N_\theta\) be the membrane forces per length. Equilibrium requires \(N_\theta=(rN_r)'\), and the edge is free, so try \(N_r=c(R^2-r^2)\) and \(N_\theta=c(R^2-3r^2)\). The hoop strain gives \(u=r(N_\theta-\nu N_r)/(EH)\). The radial strain is \(u'+\kappa^2r^2/2=(N_r-\nu N_\theta)/(EH)\). The terms in \(\nu\) cancel, leaving

\[
\frac{\kappa^2r^2}{2}=\frac{c}{EH}\left[(R^2-r^2)-(R^2-9r^2)\right]=\frac{8cr^2}{EH},\qquad c=\frac{EH\kappa^2}{16}.
\]

With \(x=r^2/R^2\), the membrane energy is

\[
\frac{\pi c^2R^6}{2EH}\int_0^1\left[(1-x)^2+(1-3x)^2-2\nu(1-x)(1-3x)\right]dx .
\]

The three terms integrate to \(\tfrac13\), \(1\) and \(0\), so the energy is \(\pi EH\kappa^4R^6/384\). Add the bending energy \(\pi R^2MH^3(\kappa-\kappa_{\rm lin})^2/12\), where \(\kappa_{\rm lin}\) is the small-deflection curvature, and set the derivative with respect to \(\kappa\) to zero:

\[
\kappa_{\rm lin}=\kappa\left[1+(1-\nu)\left(\frac{\kappa R^2}{4H}\right)^2\right].
\]

For the die, \(\kappa R^2/4H=0.08\) and the curvature falls by 0.4 %. For the full wafer of radius 150 mm, with a linear bow of 292 µm, it falls by 2.3 %. These figures hold for a uniform, isotropic disc kept spherical. A free disc also departs from the sphere, and the curvature at its centre falls by roughly twice as much. Gravity is left out. It is negligible for the die, but a full wafer supported at its edge sags by about 0.1 mm under its own weight, which must be allowed for when its bow is measured. The linear theory requires the ratio \(\kappa R^2/4H\) to be small compared with one. A whole 150 mm-radius wafer ground to 100 µm and left free before dicing would have a ratio near 70, so neither the linear result nor the spherical correction applies to it.

## The model beside a real die

The growth temperatures, stresses and moduli are of the usual order for such films, but they vary with the process. The single low-k film of 1 µm stands in for the dielectric of several thinner wiring levels. Real interconnects also contain copper lines, which make the layers anisotropic and can yield. That effect is not estimated here.

The growth stresses have a large effect. With all of them set to zero, the same balance gives 0.20 m⁻¹; with all of them doubled, it gives 2.60 m⁻¹. Two other inputs also have large effects. If the polyimide softens until it carries no load, its negative share disappears and the curvature rises by 58 %. If silicon's mean expansion coefficient is \(2.6\times10^{-6}\) rather than \(3.2\times10^{-6}\) K⁻¹, with all else fixed, the curvature falls by 27 %. The lower value is close to silicon's coefficient at room temperature. The coefficient rises on heating, so the mismatch strains need its mean up to the growth temperature. Measured expansion data put that mean near \(3.4\times10^{-6}\) K⁻¹ up to 623 K and \(3.5\times10^{-6}\) K⁻¹ up to 673 K, above the value used here. With these means the curvature would be about 1.56 m⁻¹, 11 % higher. Growth on a wafer that is already strained and bent, followed slice by slice, changes the curvature by 0.9 %.

With the constant expansion coefficients used here, heating the die to 398 K changes the curvature only from 1.40 to 1.38 m⁻¹. To compare the shares, measure every \(e_i\) relative to silicon's at the same temperature; subtracting a common strain changes \(\varepsilon_0\) but not \(\kappa\). The polyimide's expansion then lowers its opposing share by 0.24 m⁻¹, while the oxides and the nitride together lose 0.29 m⁻¹ and the low-k layer returns 0.03 m⁻¹. The small remainder belongs to the listed inputs. If silicon's coefficient is allowed to vary with temperature, even the sign of the change can differ. The curvature of 1.40 m⁻¹ therefore belongs to the listed inputs. To predict the curvature of a real die, one needs the measured stress of each film, the actual thicknesses and moduli, the condition of the ground back face and an account of the copper. The further digits above serve to compare calculations with one another.

## Table of computed values

```
INPUT: h um, E GPa, nu, alpha 1e-6/K, T_grow K, growth stress MPa
silicon       100.0  130.0  0.28   3.2   300      0
oxide 1         2.0   70.0  0.17   0.6   673   -100
SiCN            0.1  120.0  0.25   3.0   623   -200
SiCOH low-k     1.0    8.0  0.25  12.0   623     30
oxide 2         1.0   70.0  0.17   0.6   673   -100
SiN             1.0  180.0  0.25   2.0   673   -100
polyimide       5.0    3.0  0.35  35.0   623      0
RESULT at 300 K: M GPa, e 1e-6, stress bottom/top MPa, curvature share 1/m
silicon       180.56       0.0    -8.39    16.86  -0.0000
oxide 1        84.34    2155.5  -173.92  -173.68   1.0864
SiCN          160.00    1314.6  -194.95  -194.93   0.0642
SiCOH low-k    10.67   -5654.9    61.35    61.36  -0.1861
oxide 2        84.34    2155.5  -173.55  -173.43   0.5718
SiN           240.00     864.3  -183.64  -183.31   0.6649
polyimide       4.62  -10271.4    47.87    47.90  -0.8028
total thickness: 110.1 um
A, B, D (heights in units of total): 168.9220 -5.3598 12.5684 GPa
midplane strain: 30.504 1e-6
curvature: 1.3984 1/m = 1.3984e-10 1/angstrom
die radius: 5.0 mm, bow: 17.48 um
low-k mean stress: 61.35 MPa = 3.829e-04 eV/A^3
normalized force resultant below 1e-11: True
normalized moment resultant below 1e-11: True
Stoney curvature: 1.5834 1/m, error 13.23 %
normalized moment left by Stoney curvature: 0.0431
E used for M: curvature 1.7350 1/m, yet balanced
finite elements, radius 2.5 mm: 1.3990 1/m
finite elements, radius 5.0 mm: 1.3987 1/m
finite elements, infinite radius: 1.3984 1/m
edge zone, low-k radial stress off by over 5 %: 4.7 um
wafer 775 um thick: curvature 0.02596 1/m
wafer radius 150 mm, linear bow: 292.1 um
low-k mean stress on full wafer: 60.46 MPa
NEGLECTED EFFECTS, change of curvature
growth on strained, bent wafer: 0.883 %
silicon alpha 2.6 instead of 3.2: -26.84 %
polyimide fully relaxed: 58.3 %
finite deflection of die: -0.448 %
finite deflection of wafer: -2.32 %
curvature at 398 K: 1.3829 1/m
```
